# Why Rounding a Conducting Nanosheet Corner Limits Field Crowding, and How Weakly

**Question.** The field at a sharp right-angle edge of an ideal conductor diverges as the inverse cube root of distance. Why does rounding the edges of a nanosheet remove this divergence, what peak field does a given corner radius leave, and how much of the argument survives in a silicon sheet?

**Answer.**

## The mechanism

Take the sheet as an ideal conductor at potential zero and the gate as another at $V$, separated by a uniform dielectric of thickness $t$. The problem is two-dimensional, a cross-section of a long sheet. At a convex sheet corner the dielectric fills an angle $3\pi/2$. With $r$ measured from the corner and $\theta$ from one face, the solutions of Laplace's equation that vanish on both faces and stay finite are $r^{\nu}\sin\nu\theta$ with $3\pi\nu/2=n\pi$. The lowest has $\nu=2/3$. Its coefficient cannot vanish: the potential is positive throughout the dielectric, while every higher angular function changes sign. So for $r\ll t$

$$\phi\simeq K r^{2/3}\sin\tfrac{2\theta}{3},\qquad E=|\nabla\phi|=\tfrac23Kr^{-1/3}. \tag{1}$$

The flux per unit length leaving one face within distance $r$ of the corner is $\int_0^r\frac23Kr'^{-1/3}dr'=Kr^{2/3}$, which is finite. In Gaussian units the surface charge is $\varepsilon E/4\pi$, so the charge is finite too; only its density diverges. A fillet of radius $R\ll t$ hardly alters the field at $r\gg R$, so $K$ is kept. The flux $\sim KR^{2/3}$ that belonged to the tip is now spread over a length $\sim R$, and the peak is

$$E_{\rm peak}=c\,K R^{-1/3}. \tag{2}$$

The number $c$ depends on the shape of the fillet. For a circular arc it can be found in closed form.

A concave corner, such as the gate's, has a dielectric angle of $\pi/2$. Then $\nu=2$, and the field vanishes there instead of diverging.

## The map of a rounded corner

Let $z(\zeta)$ map the upper half plane to the dielectric around the rounded corner, with $\zeta=\pm1$ at the joints between arc and flat faces and infinity going to infinity. Then $\phi=B\,{\rm Im}\,\zeta$ vanishes on the conductor, and $E=B/|z'|$.

The Schwarzian derivative $S=(z''/z')'-\frac12(z''/z')^2$ is unchanged when $z$ undergoes a Möbius transformation. Such a transformation turns any boundary piece, line or arc, into the real axis. Hence $S$ is real on the real $\zeta$ axis and continues by reflection to the whole plane, with possible singularities at $\pm1$.

At a joint, line and arc are tangent. A Möbius transformation that sends the joint to infinity makes them parallel lines. The transformed $Z'$ then has the same phase on both sides of the joint, so it is single-valued there. Let $x=\zeta\mp1$. Since the interior angle is $\pi$, $Z$ grows as $1/x$; the distance between the lines adds a term in $\ln x$. So $Z'$ has a double pole, and $Z''/Z'=-2/x+h(x)$, $h$ regular, and

$$S=\frac{2}{x^2}+h'-\frac12\left(\frac4{x^2}-\frac{4h}{x}+h^2\right)=\frac{2h}{x}+h'-\frac{h^2}{2}.$$

The double poles cancel and a simple pole remains. At infinity the angle $3\pi/2$ requires $z\propto\zeta^{3/2}$, so $z''/z'\simeq1/(2\zeta)$ and $S\simeq-\frac1{2\zeta^2}-\frac1{8\zeta^2}=-\frac5{8\zeta^2}$. A function with two simple poles and this decay has opposite residues and no further part:

$$S=-\frac{5}{8(\zeta^2-1)}.$$

Write $z'=A/g^2$. Then $z''/z'=-2g'/g$, which gives $S=-2g''/g$ and

$$(1-\zeta^2)g''+\tfrac5{16}g=0. \tag{3}$$

At large $\zeta$, $g\sim\zeta^s$ with $s(s-1)=5/16$, so $s=5/4$ or $-1/4$. Since $z'\propto\zeta^{1/2}$, we need $s=-1/4$. Inserting $g=\zeta^{-1/4}\sum a_n\zeta^{-2n}$ in (3) gives

$$n(4n+3)a_n=(2n-\tfrac74)(2n-\tfrac34)a_{n-1},$$

which is the series of a hypergeometric function:

$$g=\zeta^{-1/4}F\!\left(\tfrac18,\tfrac58;\tfrac74;\zeta^{-2}\right).$$

## Apex field and radius

The middle of the arc is $\zeta=0$. Approach it along $\zeta=iy$, where the argument of $F$ is $-y^{-2}$. The standard connection formula for large negative argument gives

$$F\simeq G\,y^{1/4}-H\,y^{5/4},$$
$$G=\frac{\Gamma(\frac74)\sqrt\pi}{\Gamma(\frac58)\Gamma(\frac{13}8)},\qquad H=\frac{2\sqrt\pi\,\Gamma(\frac74)}{\Gamma(\frac18)\Gamma(\frac98)},$$

where $\Gamma(-\frac12)=-2\sqrt\pi$ supplied the minus sign. With $y=-i\zeta$,

$$g=e^{-i\pi/8}\left[G+iH\zeta+O(\zeta^2)\right].$$

The tangent angle of the boundary is $\arg z'=-2\arg g$, up to a constant. It changes at the rate $-2H/G$ per unit $\zeta$, while arc length grows at the rate $|z'|=A/G^2$. The curvature therefore has magnitude $2GH/A=1/R$, so $A=\alpha R$ with $\alpha=2GH$. The duplication formula, applied to $\Gamma(\frac18)\Gamma(\frac58)$ and to $\Gamma(\frac98)\Gamma(\frac{13}8)$, reduces this to

$$\alpha=\frac{4\sqrt2\,\Gamma(\frac74)^2}{\Gamma(\frac14)\Gamma(\frac94)}=\frac{36\sqrt2}{5}\left[\frac{\Gamma(3/4)}{\Gamma(1/4)}\right]^2=1.1632.$$

Far away $z\simeq\frac23A\zeta^{3/2}$. Hence $\phi=B\,{\rm Im}\,\zeta$ becomes (1) with $K=B(3/2A)^{2/3}$. At the apex $E=BG^2/A$. Eliminating $B$,

$$E_{\rm peak}=K\left(\tfrac{2A}{3}\right)^{2/3}\frac{G^2}{A}\;\Rightarrow\; c=\left(\tfrac23\right)^{2/3}\frac{G^2}{\alpha^{1/3}}=1.164, \tag{4}$$

with $G=1.2666$.

The apex is indeed the maximum. On a flat face, $\zeta>1$, $g$ is positive, (3) makes it convex, and it tends to zero; so $g$, and with it $E\propto g^2$, falls steadily. On the arc write $g=e^{-i\pi/8}(Ge+iHo)$, with $e$ and $o$ the even and odd real solutions of (3), $e(0)=o'(0)=1$. Their constant Wronskian gives, for $p=|g|$,

$$p''=-\frac{5p}{16(1-\zeta^2)}+\frac{(GH)^2}{p^3},$$

which is negative if $p^4>\frac45\alpha^2(1-\zeta^2)=1.082(1-\zeta^2)$. From apex to joint the tangent turns by $\pi/4$, so the phase of $Ge+iHo$ rises from 0 to $\pi/8$ and $e$ stays positive. By (3) $e$ is then concave. At the joint Gauss's sum gives $p=F(\frac18,\frac58;\frac74;1)=\Gamma(\frac74)/[\Gamma(\frac{13}8)\Gamma(\frac98)]=1.0885$, so $E$ is $p^2/G^2=0.7386$ of its apex value, and $Ge=p\cos(\pi/8)=1.0056$. Concavity gives $p\ge Ge\ge1.2666-0.261\,\zeta$. For $\zeta\le0.3$ this makes $p^4\ge1.99$; for $\zeta\ge0.3$, $p^4\ge1.02$ against at most $0.985$. The condition holds throughout, and $p$ falls from the apex on both sides.

The cutoff can be stated as a length. The sharp-corner field (1) equals the rounded peak at

$$r_c=\left(\frac{2}{3c}\right)^3R=0.188\,R.$$

## How the gate sets the amplitude

By dimensions $K=kVt^{-2/3}$, with $k$ fixed by the gate's shape. If the gate also has a sharp right-angle corner, the map from the half plane is

$$\frac{dz}{d\zeta}=\frac t\pi\,\frac{(\zeta-1)^{1/2}}{\zeta(\zeta+1)^{1/2}},\qquad \phi=\frac V\pi\arg\zeta,$$

with the sheet corner at $\zeta=1$ and the gate corner at $-1$. Both channels have width $t$, since $|dz/d\zeta|\to t/(\pi|\zeta|)$ at $0$ and $\infty$. Near $\zeta=1+\eta$, $z\simeq(\sqrt2\,t/3\pi)\eta^{3/2}$ and $\phi\simeq(V/\pi)\,{\rm Im}\,\eta$. Therefore

$$k=\frac1\pi\left(\frac{3\pi}{\sqrt2}\right)^{2/3}=\left(\frac9{2\pi}\right)^{1/3}=1.127.$$

A conformally deposited dielectric instead keeps the gate at constant distance $t$, on a quarter circle around the sharp corner. This gate lies nearer, so by the maximum principle the potential, and hence $k$, is larger. Matching the wedge functions to strip modes over the flat faces, by least squares, gives $k=1.151$. Then

$$E_{\rm peak}\simeq1.34\,\frac Vt\left(\frac tR\right)^{1/3}\qquad(R\ll t). \tag{5}$$

At fixed $V$ and $t$ in this regime, halving the peak takes eight times the radius.

## Radii comparable to the oxide thickness

For any $R/t$, with the gate at constant distance, the arc region is a sector between radii $R$ and $R+t$. Let $r$ now start from the arc's centre and $\vartheta$ from the bisector, and put $u=\ln(r/R)$, $L=\ln(1+t/R)$, $k_m=m\pi/L$, $q_n=n\pi/t$. In the sector and over the flat faces,

$$\frac\phi V=\frac uL+\sum_m a_m\sin k_mu\,\frac{\cosh k_m\vartheta}{\cosh(k_m\pi/4)},$$
$$\frac\phi V=\frac yt+\sum_n b_n\sin q_ny\;e^{-q_nx},$$

where $y=r-R$ at the joint and $x$ runs away from it. Continuity of $\phi$, projected on $\sin q_ny$, gives

$$b_n=\frac2t\Big(f_n+\sum_m a_mM_{mn}\Big),$$

with $M_{mn}=\int_0^t\sin k_mu\,\sin q_ny\,dy$ and $f_n=\int_0^t(u/L-y/t)\sin q_ny\,dy$. Continuity of flux, $r^{-1}\partial_\vartheta\phi=\partial_x\phi$, projected on $\sin k_mu$ with $dr/r=du$, gives

$$\tfrac L2k_m\tanh\!\left(\tfrac{k_m\pi}4\right)a_m=-\sum_nq_nM_{mn}b_n.$$

These linear equations fix the peak,

$$E_{\rm peak}=\frac VR\left[\frac1L+\sum_m\frac{a_mk_m}{\cosh(k_m\pi/4)}\right].$$

This solution uses neither the half-plane map nor $c$, so it tests (5). At $R/t=0.01$ and $0.005$ its peak is 1.0006 and 1.0003 times the value from $ck$.

For $R\gg t$, $k_1\simeq\pi R/t$ is large, the sum dies out, and the coaxial field $V/[R\ln(1+t/R)]\simeq(V/t)(1+t/2R)$ remains. For small $R$ the coaxial formula fails badly: at $R/t=0.01$ it gives $21.7\,V/t$, the full solution $6.22\,V/t$. A complete thin cylinder collects flux from all round; a quarter arc shares it with two flat faces.

## A thick-oxide nanosheet

Take rough values for a silicon gate-all-around input/output transistor: a sheet 6 nm thick, 3 nm of SiO$_2$, and 1.2 V across the oxide. The flat-face field is $1.2/3=0.40$ V/nm, or 4.0 MV/cm. The sheet charge is $\varepsilon E/4\pi e=8.6\times10^{12}$ cm$^{-2}$, so the sheet is strongly inverted. For $R=1$ nm, (5) gives $1.34\times3^{1/3}=1.93$ times the face field, and the full solution gives 1.97, or **7.9 MV/cm**. With $V$ and $t$ fixed:

| $R$ (nm) | full $E/(V/t)$ | from (5) | peak (MV/cm) |
|---|---|---|---|
| 0.3 | 2.90 | 2.89 | 11.6 |
| 0.5 | 2.46 | 2.43 | 9.8 |
| 1.0 | 1.97 | 1.93 | 7.9 |
| 1.5 | 1.74 | 1.69 | 6.9 |

Although derived for $R\ll t$, (5) is only 3% below the full solution at $R=t/2$. The first row is a trend at best, since 0.3 nm is an atomic distance. The largest radius the sheet allows is half its thickness. The edge is then a semicircle, and the same method with a sector half-angle $\pi/2$ gives $1.44\,V/t$, or 5.8 MV/cm. Going from 0.5 nm to this limit, six times the radius, lowers the peak by about 40%.

The neighbouring corner matters little at $R=1$ nm: after the 4 nm flat side, the slowest strip mode changes the face field by about 0.4%. Against a rough SiO$_2$ breakdown field of 10 MV/cm the peak stands at 0.79, but it is confined to the corner. Tunnelling depends on the whole path. For a barrier $\Phi$ of 3.1 eV and an oxide mass of 0.42 $m_e$, both rough, the exponent $2\int\sqrt{2m(\Phi-e\phi)}\,ds/\hbar$ is 31.4 along the face normal and 30.7 along the apex normal. The local tunnelling probability is thus about twice that of the face. For an ideal conductor the length of the path and the voltage across it are the same in both cases; only the distribution of the voltage differs. In silicon the surface potential rises at the corner. In the screened model below, the oxide drop at the apex is 1.02 V when that on the face is 1.2 V, and the ratio becomes about 1 if the barrier is counted from the local band edge and about 3 for electrons at the same energy as on the face. The factor of two is therefore a property of the metallic edge only.

## Where the ideal conductor fails

Inversion charge does not sit at the silicon surface. In a triangular well of force $eF$ the ground-state energy is $2.338\,eF\ell$, with $\ell=(\hbar^2/2meF)^{1/3}$. The virial theorem makes the potential energy two thirds of it, so the mean depth is $\frac23(2.338)\ell$. Take $F$ as half the silicon surface field of 1.33 MV/cm, which is the average field acting on the inversion charge if that charge alone ends the field. In this constant-field approximation, which is good only to some tens of per cent, the depth is 1.3 nm for a mass of 0.92 $m_e$ and 1.9 nm for 0.32 $m_e$. Only the ground state of one valley is counted. At 300 K about a third of the electrons on a (100) face occupy the 0.19 $m_e$ valleys, and a self-consistent Hartree solution for the 6 nm film gives about 1.6 nm rather than 1.3 nm. These depths exceed the 1 nm corner radius and are not small beside the 3 nm half-thickness.

To size the effect, let the potential in the sheet obey $\nabla^2\phi=\phi/\ell_s^2$ with $\ell_s=1.33$ nm, which puts the mean charge depth on a flat face at $\ell_s$. This is an estimate, not a self-consistent quantum calculation, and it treats one corner of a thick sheet. The field 0.5 nm outside the apex, relative to each case's own flat-face field, is then:

| sheet | sharp | $R=1$ nm |
|---|---|---|
| ideal conductor | 1.34 | 1.36 |
| screened | 1.04 | 1.14 |

The entries are good to about 0.01; a square grid of 0.05 nm gives 1.35 for the ideal sharp corner, whose converged value is 1.34. At 0.5 nm from the rounded apex, finite charge depth cuts the excess from 36% to 14%, and to 7% if $\ell_s=1.9$ nm (entries 0.98 and 1.07). At the surface of the rounded apex itself the model with $\ell_s=1.33$ nm gives 1.53 times the face field, against 1.97 for the ideal conductor. At this distance from its own apex, rounding does not lower the field at all, and in the screened sheet the sharp corner has the weaker crowding; it has the stronger field only close to the tip, at 0.1 nm but no longer at 0.2 nm.

Closer to a sharp tip than $\ell_s$, the screening term is negligible and the corner acts as a dielectric wedge with permittivity ratio $\kappa=\varepsilon_{\rm Si}/\varepsilon_{\rm ox}$. With angles from the bisector, the potential varies as $r^\lambda\cos\lambda\vartheta$ inside and $r^\lambda\cos\lambda(\pi-\vartheta)$ outside, up to constants. Matching potential and normal flux at $\vartheta=\pi/4$ gives $\kappa\tan a=-\tan3a$, with $a=\lambda\pi/4$. The triple-angle formula turns this into

$$\tan^2\frac{\lambda\pi}4=\frac{3+\kappa}{1+3\kappa}.$$

For $\kappa\to\infty$ this returns $\lambda=2/3$. For silicon in SiO$_2$, $\kappa=3$ and $\lambda=0.839$, so the field still diverges, but only as $r^{-0.16}$. Rounding removes this weaker singularity as well.

The depth of the charge is thus a large correction to (5) at these dimensions. Logic transistors, with a thin interfacial oxide under a high-permittivity layer, also break the assumption of a uniform dielectric, which is not sized here. The cube-root law describes a metallic edge; for an inverted silicon sheet with nanometre radii, this estimate indicates that it overstates the crowding, and the weaker singularity of the sharp corner leaves rounding less to remove. The material values used here are collected in the numerical output.

## Numbers as computed

```
G (map value at apex)                    1.26656
alpha = A/R                              1.16320
c (circular fillet)                      1.16406
cutoff length r_c/R                      0.1878
field at arc end / apex field            0.7386
largest error of mapped arc radius       3.3e-16
k square gate: formula, numerical        1.12725 1.12725
k gate at constant distance              1.1507
c*k gate at constant distance            1.3395
full/asymptotic peak at R/t=0.01, 0.005  1.0006 1.0003
same ratio extrapolated to R=0           1.0000
d ln E/d ln R between these radii        -0.3329
R/t=0.01: full, coaxial E/(V/t)          6.222 21.668
Si/SiO2 sharp corner: potential exponent 0.8391
Si/SiO2 sharp corner: field exponent     -0.1609
oxide, sheet thickness                   3.0 6.0 nm
oxide voltage drop                       1.20 V
relative permittivity SiO2, Si           3.9 11.7
flat-face oxide field                    4.00 MV/cm
flat-face sheet charge                   8.62e+12 cm^-2
R (nm) | E/(V/t): full, asymptotic, coaxial | peak (MV/cm)
0.3 | 2.902 2.886 4.170 | 11.61
0.5 | 2.456 2.434 3.083 | 9.82
1.0 | 1.967 1.932 2.164 | 7.87
1.5 | 1.737 1.688 1.820 | 6.95
semicircular edge, radius                3.0 nm
semicircular edge E/(V/t)                1.442
semicircular edge peak                   5.77 MV/cm
rough SiO2 breakdown field               10 MV/cm
peak/breakdown at R=1 nm                 0.79
neighbour-corner field change, R=1 nm    0.39 %
silicon surface field                    1.33 MV/cm
confinement masses (rough)               0.92 0.32 m_e
charge depth for these masses            1.33 1.89 nm
field 0.5 nm outside apex / own flat-face field:
  ideal conductor: sharp, R=1 nm         1.351 1.364
  mode matching, ideal, R=1 nm           1.363
  screened sheet: sharp, R=1 nm          1.040 1.137
tunnel barrier, oxide mass (rough)       3.1 eV 0.42 m_e
WKB exponent: face, apex at R=1 nm       31.42 30.71
tunnel probability apex/face             2.04
```
